# Catching a running edge crack with a ring of copper pads

Two bonded plates are held apart at their edge by a fixed opening $\delta$, and a crack runs inward along the bonded interface. A crack-stop lies in its path. How much energy must the stop absorb so that the crack cannot cross it?

These premises and conventions hold throughout.

- The crack is straight, parallel to the edge, and stays in the interface. Its length $a$ is measured inward from the edge.
- The separated parts of the plates are two equal elastic beams of thickness $h$ and plane-strain modulus $E'$. Each is clamped at the crack front and free of stress apart from its bending.
- Toughness is the energy spent per area of interface separated: $G_c$ in the dielectric and $G_s$ in the stop, both independent of crack speed.
- Beam energies, kinetic energies and fracture energies are all given per unit length of crack front, in J/m.

## Problem 1. The energy stored by a fixed opening

Each beam has bending stiffness $B=E'h^3/12$ per unit length of front. Its end at the edge is displaced by $\delta/2$ and carries no moment. Find the static shape and the energy stored in both beams.

**Predict first.** If the crack doubles in length while $\delta$ stays fixed, does the stored energy rise or fall?

**Solution.** Let $x$ run from the crack front ($x=0$) to the edge ($x=a$), and let $u(x)$ be the deflection of one beam. Between its ends the beam carries no load, so $u''''=0$ and $u$ is a cubic. The end conditions are

$$u(0)=u'(0)=0,\qquad u(a)=\frac{\delta}{2},\qquad u''(a)=0 .$$

The first two leave $u=c_2x^2+c_3x^3$. The moment condition gives $c_2=-3ac_3$, and the displacement condition then fixes $c_3=-\delta/(4a^3)$. Hence

$$u=\frac{\delta}{4a^3}\,(3ax^2-x^3),\qquad u''=\frac{3\delta}{2a^3}\,(a-x).$$

One beam stores $\tfrac12B\int_0^a u''^2\,dx$, so the two together store

$$U(a)=B\int_0^a u''^2\,dx=\frac{9B\delta^2}{4a^6}\cdot\frac{a^3}{3}=\frac{3B\delta^2}{4a^3}.$$

The energy falls. Doubling $a$ divides it by eight, because a longer beam reaches the same end displacement with less curvature.

## Problem 2. The driving force and the starting excess

Find the static energy release rate $G=-dU/da$ at fixed $\delta$. Then express it through its value at the starting length $a_0$, where $G(a_0)=nG_c$ with $n>1$.

**Predict first.** The stored energy varies as $a^{-3}$. Which power of $a$ will the driving force follow?

**Solution.** The edge displacements are fixed and the edge moments vanish, so the supports do no work. The energy released per unit advance is therefore the loss of stored energy:

$$G(a)=-\frac{dU}{da}=\frac{9B\delta^2}{4a^4}=\frac{3E'h^3\delta^2}{16a^4}.$$

Dividing by the value at $a_0$ removes the stiffness and the opening:

$$G(a)=nG_c\left(\frac{a_0}{a}\right)^4 .$$

The number $n$ is the starting excess. It exceeds 1 when the front is pinned at $a_0$ until the driving force has risen above $G_c$. Let the pin then release without spending energy of its own.

The driving force drops to $G_c$ at the length

$$a_e=n^{1/4}a_0 .$$

A crack at rest in the dielectric with $a>a_e$ has $G<G_c$ and does not start.

## Problem 3. What a moving crack can afford

Once released, the crack moves, and the beams may vibrate. Their shape need no longer be the static one of Problem 1. Show that the fracture energy spent between $a_0$ and $a$ still cannot exceed

$$\int_{a_0}^{a}G(a')\,da' ,$$

where $G$ is the static release rate.

**Predict first.** Can a vibrating beam of the same length and end displacement hold less bending energy than the static one?

**Solution.** Write the moving shape of one beam as $u+v$, with $u$ the static shape for the present length. The clamp and the held edge require

$$v(0)=v'(0)=0,\qquad v(a)=0 .$$

The bending energy of this beam is

$$\frac B2\int_0^a(u''+v'')^2dx=\frac B2\int_0^a u''^2dx+\frac B2\int_0^a v''^2dx+B\int_0^a u''v''\,dx .$$

Integrate the last term by parts twice:

$$\int_0^a u''v''\,dx=\big[u''v'\big]_0^a-\big[u'''v\big]_0^a+\int_0^a u''''v\,dx=0 .$$

The first bracket vanishes because $u''(a)=0$ and $v'(0)=0$. The second vanishes because $v$ is zero at both ends, and the last integral because $u''''=0$. What remains is the static energy plus a term that cannot be negative. The static shape thus has the least bending energy, and a vibrating beam cannot hold less.

Now balance the energy. The system starts at rest with energy $U(a_0)$, and the supports do no work. At length $a$ this energy has become

- bending energy, at least $U(a)$;
- kinetic energy, at least zero;
- heat and radiated waves, at least zero;
- fracture energy $W(a)$.

Therefore

$$W(a)\le U(a_0)-U(a)=\int_{a_0}^{a}G(a')\,da' .$$

Define the **surplus**

$$S(a)=\int_{a_0}^{a}G(a')\,da'-W(a).$$

The front can reach $a$ only if $S\ge0$ there and at every length before it. The kinetic energy at length $a$ is at most $S(a)$.

It helps to name a **lossless limit**, in which the whole surplus remains available to the crack and the front advances as long as $S>0$. This is the most dangerous crack that the energy balance admits.

## Problem 4. How far the crack runs without a stop

Let the interface be dielectric everywhere. Find where the crack ends in the lossless limit, and compare this with $a_e$.

**Predict first.** At $a_e$ the driving force equals the toughness. Does the running crack halt there?

**Solution.** With $W=G_c(a-a_0)$ the slope of the surplus is

$$\frac{dS}{da}=G(a)-G_c .$$

It is positive up to $a_e$ and negative beyond. The surplus therefore has its maximum at $a_e$, and the crack passes that point with the most energy in hand. It halts where the surplus is used up.

With $X=a/a_0$ the integral gives

$$\frac{S}{G_ca_0}=\frac n3\left(1-\frac1{X^3}\right)-(X-1).$$

The starting point $X=1$ is a root. Splitting it off leaves

$$\frac{S}{G_ca_0}=\frac{X-1}{3X^3}\left[n(X^2+X+1)-3X^3\right].$$

The run ends at $X_r=a_r/a_0$, where the bracket vanishes:

$$n\left(\frac1X+\frac1{X^2}+\frac1{X^3}\right)=3 .$$

The left side falls steadily from $3n$ at $X=1$ towards zero, so for $n>1$ there is one root beyond the start.

A small excess $n=1+\varepsilon$ shows the size of the overshoot. The static condition $n=X^4$ has slope $dn/dX=4$ at $X=1$. The run condition $n=3X^3/(X^2+X+1)$ has slope 2 there. To first order in $\varepsilon$,

$$a_e-a_0=\frac{\varepsilon a_0}{4},\qquad a_r-a_0=\frac{\varepsilon a_0}{2}.$$

The running crack travels twice as far as the static balance of forces suggests.

## Problem 5. The energy demanded of a stop

A stop of toughness $G_s$ occupies $a_1\le a\le a_1+w$, with dielectric between $a_0$ and $a_1$. Find the condition under which the crack cannot cross it.

**Predict first.** Suppose $G_s$ exceeds the driving force $G(a_1)$ at the entrance. Is that enough?

**Solution.** To cross, the crack must spend $G_c(a_1-a_0)$ in the dielectric and $G_sw$ in the stop. The release available up to the far side is

$$\int_{a_0}^{a_1+w}nG_c\left(\frac{a_0}{a}\right)^4da=\frac{nG_ca_0^4}{3}\left[\frac1{a_0^3}-\frac1{(a_1+w)^3}\right].$$

By Problem 3, crossing is impossible if the surplus at the far side would be negative:

$$\boxed{\,G_sw>\frac{nG_ca_0^4}{3}\left[\frac1{a_0^3}-\frac1{(a_1+w)^3}\right]-G_c(a_1-a_0)\,}$$

Call the right side the **demand** $D$ and the left side the **supply**. The demand contains the surplus that the crack brings to the entrance, $S_1=S(a_1)$, and the energy released while it is inside the stop:

$$D=S_1+\int_{a_1}^{a_1+w}G(a)\,da .$$

A toughness above $G(a_1)$ makes the surplus fall inside the stop. It does not ensure that the surplus reaches zero within the width $w$, so it is not enough.

**Is the condition sharp?** Take a crack that arrives with $S_1>0$. Inside the stop,

$$\frac{d^2S}{da^2}=\frac{dG}{da}<0,$$

so $S$ is strictly concave there.

- If $S$ is positive at the far side too, concavity keeps it positive throughout the stop. In the lossless limit the crack crosses.
- If $S$ is negative at the far side, it passes through zero once, with negative slope. At that point $G<G_s$, so the front stays put once the beams have come to rest.

For a uniform stop, the boxed condition thus separates caught from uncaught cracks in the lossless limit, apart from the borderline of equality.

**A width estimate by hand.** Since $G$ falls with $a$, the integral in $D$ is at most $G(a_1)\,w$. For $G_s>G(a_1)$ it therefore suffices that

$$w>\frac{S_1}{G_s-G(a_1)} .$$

**Where is the demand greatest?** Keep $w$ fixed and shift the stop. Differentiating the demand gives

$$\frac{\partial D}{\partial a_1}=nG_c\left(\frac{a_0}{a_1+w}\right)^4-G_c .$$

This vanishes when the far side lies at $a_1+w=a_e$, and it is negative for positions further in. Once the far side lies beyond $a_e$, moving the stop inward lowers the demand.

## Problem 6. The toughness of a ring of pads

Let the stop consist of $N$ rows of square copper pads of side $s$, set in the dielectric with pitch $p$ in both directions. Each row occupies a cell of depth $p$, so $w=Np$. Separating the copper-to-copper bond costs $G_{\mathrm{Cu}}$ per area. Assume that the pads leave the bending stiffness of the plates unchanged. Find the $G_s$ to use in the boxed condition.

**Predict first.** Should $G_{\mathrm{Cu}}$ be weighted by the line fraction $s/p$ or by the area fraction $s^2/p^2$?

**Solution.** While the front lies within a row of pads, a fraction $s/p$ of its length cuts copper. The resistance there is

$$G_c+(G_{\mathrm{Cu}}-G_c)\frac sp ,$$

and it acts over a distance $s$. Over the remaining distance $p-s$ the resistance is $G_c$. The energy spent in one cell is the sum of both parts:

$$s\left[G_c+(G_{\mathrm{Cu}}-G_c)\frac sp\right]+(p-s)G_c=p\left[G_c+(G_{\mathrm{Cu}}-G_c)\frac{s^2}{p^2}\right].$$

For complete cells the mean toughness follows the area fraction $f=s^2/p^2$:

$$G_s=G_c+f\,(G_{\mathrm{Cu}}-G_c).$$

The position of the pad within its cell drops out of this total. The boxed condition compares energies at the far side of the ring, so it applies unchanged with $w=Np$.

## Problem 7. The ring in a SiCN hybrid bond

Two thinned dies are joined by a SiCN hybrid bond, treated here as a model system. The data are as follows.

| Quantity | Value | Status |
|---|---|---|
| Die thickness $h$ | 50 µm | given |
| Edge opening $\delta$ | 7 µm | given |
| Starting length $a_0$ | 500 µm | given |
| Ring entrance $a_1$ | 570 µm | given |
| Pad side $s$ | 1 µm | given |
| Pad pitch $p$ | 2 µm | given |
| Plane-strain modulus $E'$ | 170 GPa | assumed |
| SiCN bond toughness $G_c$ | 2 J/m² | assumed |
| Copper bond toughness $G_{\mathrm{Cu}}$ | 10 J/m² | assumed |

How many rows of pads does the ring need?

**Predict first.** Compare $a_1$ with $a_e$ once you have $n$. Would a static check call for a stop at all?

**Solution.**

*Step 1: the starting excess.* Problem 2 gives $G(a_0)=$ 3.12 J/m², hence $n=$ 1.56.

*Step 2: the two lengths.* The driving force falls to $G_c$ at $a_e=$ 559 µm. The lossless run in plain dielectric ends at $a_r=$ 630 µm. The ring entrance lies between them. A crack at rest at the entrance would feel 1.85 J/m², less than the toughness of the dielectric itself, so a static check calls for no stop. The running crack can nevertheless arrive there with energy to spare.

*Step 3: the surplus on arrival.* The formula of Problem 4 gives $S_1=$ 29.2 µJ/m.

*Step 4: the toughness of the ring.* The copper area fraction is $f=$ 0.250, and the mean toughness is $G_s=$ 4 J/m².

**Pause again.** Use the width estimate of Problem 5 before reading on. How many pitches does it ask for?

*Step 5: the width.* The estimate gives 13.6 µm. Setting supply equal to demand in the boxed condition and solving for $w$ gives the smaller value 13.1 µm. Rounded up to complete cells, either width asks for 7 rows.

*Step 6: check the energies row by row.*

| Rows $N$ | Width (µm) | Demand $D$ (µJ/m) | Supply $G_sw$ (µJ/m) | Crossing |
|---|---|---|---|---|
| 4 | 8 | 43.6 | 32 | not excluded |
| 6 | 12 | 50.5 | 48 | not excluded |
| 7 | 14 | 53.9 | 56 | impossible |
| 8 | 16 | 57.2 | 64 | impossible |

Beyond $a_1$ the driving force is below $G_c$, so the surplus falls in the SiCN gaps as well as in the pad rows. A positive surplus after six rows therefore means a positive surplus throughout those rows. In the lossless limit the crack crosses a six-row ring, while in a seven-row ring it halts in the last cell.

*Step 7: the smallest useful pad.* With seven rows, the demand divided by the width is 3.85 J/m². Solving the mixture rule of Problem 6 for the area fraction gives $f=$ 0.231, which corresponds to a pad side of 0.962 µm. If the bonded side is smaller than this, the energy balance no longer excludes crossing.

For this model bond, the ring needs 7 rows of pads, a width of 14 µm, to catch every straight interface crack released from $a_0$ under the stated opening.